**Cation fraction of a ternary film from cycle counts and yields**

The program tests x = n_A q_A/(n_A q_A + n_B q_B), where n_A and n_B are the numbers of A and B cycles in a supercycle and q_A and q_B are the mean cations retained per unit area per cycle. It asserts symbolically the formula for the difference between x and the cycle fraction, and that this difference vanishes only for equal yields. A lattice simulation of self-limited adsorption calibrates two precursors separately and asserts that their yields predict the composition of a separately simulated mixed film. Further assertions compare the cycle-ratio formula with numerical root finding, the sensitivity x(1 − x) with a finite difference, and the surface-dependent uptake formulas with a site-by-site random simulation. For SrTiO₃ with rough typical growth rates, the output gives an Sr fraction of 0.670 for equal cycle numbers and 0.504 for one Sr cycle to two Ti cycles. With illustrative surface-dependent uptake, the 1:2 recipe gives 0.435 instead, and a 2:3 recipe gives 0.508. The output also sizes the effects of a calibration error, an unsaturated Sr pulse and Ti cycles lost at nucleation.

## Numerical verification

```python
# Result under test: a film grown with nA cycles of cation A and nB cycles of
# cation B has cation fraction x = nA*qA/(nA*qA + nB*qB), where qA and qB are
# the mean cations retained per area per cycle within that supercycle.
# The cycle fraction nA/(nA+nB) is generally different.
# Example: A = Sr, B = Ti in SrTiO3; lengths in nm, yields in cations/nm^2.
import math
import numpy as np
import sympy as sp
from scipy.constants import N_A
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def cation_fraction(nA, nB, qA, qB):
    return nA * qA / (nA * qA + nB * qB)


# Symbolic check of the difference between cation and cycle fractions.
a, b, u, v = sp.symbols("a b u v", positive=True)
difference = cation_fraction(a, b, u, v) - a / (a + b)
claimed = a * b * (u - v) / ((a + b) * (a * u + b * v))
assert sp.simplify(difference - claimed) == 0
assert sp.solve(sp.Eq(sp.numer(sp.together(difference)), 0), u) == [v]

# Self-limited adsorption on a periodic square lattice. Molecules try sites in
# random order; each adsorbed molecule blocks its footprint until the pulse
# ends. The co-reactant then removes ligands and restores every site.
SIDE = 60
small = [(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1)]
large = [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)]


def saturating_pulse(footprint):
    blocked = bytearray(SIDE * SIDE)
    count = 0
    for site in rng.permutation(SIDE * SIDE).tolist():
        if not blocked[site]:
            count += 1
            i, j = divmod(site, SIDE)
            for di, dj in footprint:
                blocked[((i + di) % SIDE) * SIDE + (j + dj) % SIDE] = 1
    return count


cal_small = np.mean([saturating_pulse(small) for _ in range(20)]) / SIDE**2
cal_large = np.mean([saturating_pulse(large) for _ in range(20)]) / SIDE**2
count_A = count_B = 0
for _ in range(20):
    count_A += saturating_pulse(small)
    count_B += saturating_pulse(large) + saturating_pulse(large)
x_counted = count_A / (count_A + count_B)
x_predicted = cation_fraction(1, 2, cal_small, cal_large)
assert cal_small > 1.5 * cal_large
assert abs(x_counted - x_predicted) < 0.004  # finite-lattice sampling noise
assert abs(x_counted - 1 / 3) > 0.1

# Rough typical growth data, and cation yields obtained from them.
g_Sr, g_Ti = 0.10, 0.05              # nm per cycle in the binary processes
rho_Sr, rho_Ti = 5.0, 3.8            # g/cm^3, SrO and amorphous TiO2
M_Sr = 87.62 + 15.999                # g/mol per Sr
M_Ti = 47.867 + 2 * 15.999           # g/mol per Ti
d_Sr = rho_Sr * N_A / M_Sr * 1e-21   # cations/nm^3
d_Ti = rho_Ti * N_A / M_Ti * 1e-21
q_Sr, q_Ti = g_Sr * d_Sr, g_Ti * d_Ti
# Rock-salt SrO has four Sr in a cubic cell of edge about 0.516 nm.
assert abs(d_Sr / (4 / 0.516**3) - 1) < 0.02

x11 = cation_fraction(1, 1, q_Sr, q_Ti)
x12 = cation_fraction(1, 2, q_Sr, q_Ti)
x21 = cation_fraction(2, 1, q_Sr, q_Ti)
x_thickness = g_Sr / (g_Sr + 2 * g_Ti)
ratio_needed = q_Sr / q_Ti
for target in (0.45, 0.5, 0.6):
    root = brentq(lambda n: cation_fraction(1, n, q_Sr, q_Ti) - target,
                  0.01, 50)
    assert abs(root - ratio_needed * (1 - target) / target) < 1e-8

# Sensitivity to the logarithm of the yield ratio, by finite difference.
h = 1e-4
slope = (cation_fraction(1, 2, q_Sr * math.exp(h), q_Ti)
         - cation_fraction(1, 2, q_Sr * math.exp(-h), q_Ti)) / (2 * h)
assert abs(slope - x12 * (1 - x12)) < 1e-7
dx_calibration = 0.10 * x12 * (1 - x12)
x_underdosed = cation_fraction(1, 2, 0.9 * q_Sr, q_Ti)

# Thickness estimate: half the cations times the dense perovskite cell volume.
cell = 0.3905                        # nm, rough SrTiO3 lattice constant
t_super = 0.5 * (q_Sr + 2 * q_Ti) * cell**3
supercycles = math.ceil(20.0 / t_super)
lost = 10
x_nucleation = cation_fraction(supercycles, 2 * supercycles - lost, q_Sr, q_Ti)

# Surface-dependent uptake: pXY is the chance that a site topped by Y takes
# up X in one X cycle. Site density and the two factors are chosen values.
sites = 8.0
factor_Sr_on_Ti, factor_Ti_on_Sr = 0.8, 1.3
pAA, pBB = q_Sr / sites, q_Ti / sites
pAB, pBA = factor_Sr_on_Ti * pAA, factor_Ti_on_Sr * pBB
assert max(pAA, pBB, pAB, pBA) < 1


def periodic_uptake(nA, nB):
    rA, rB = (1 - pAB)**nA, (1 - pBA)**nB
    B_top = (1 - rB) / (1 - rA * rB)
    A_top = 1 - B_top * rA
    UA = nA * pAA + (pAB - pAA) * B_top * (1 - rA) / pAB
    UB = nB * pBB + (pBA - pBB) * A_top * (1 - rB) / pBA
    return UA, UB, B_top, A_top


def memory_fraction(nA, nB):
    UA, UB = periodic_uptake(nA, nB)[:2]
    return UA / (UA + UB)


def simulate_memory(nA, nB, repeats=300, warmup=30, size=20000):
    A_on_top = rng.random(size) < 0.5
    total_A = total_B = 0
    for step in range(warmup + repeats):
        for _ in range(nA):
            hit = rng.random(size) < np.where(A_on_top, pAA, pAB)
            A_on_top |= hit
            total_A += int(hit.sum()) * (step >= warmup)
        for _ in range(nB):
            hit = rng.random(size) < np.where(A_on_top, pBA, pBB)
            A_on_top &= ~hit
            total_B += int(hit.sum()) * (step >= warmup)
    scale = repeats * size
    return total_A / scale, total_B / scale


for nA, nB in ((1, 2), (3, 1), (2, 3)):
    simulated = simulate_memory(nA, nB)
    derived = periodic_uptake(nA, nB)[:2]
    assert np.allclose(simulated, derived, atol=0.002)  # sampling noise
    if (nA, nB) == (1, 2):
        x_memory_sim = simulated[0] / sum(simulated)
UA, UB, B_top, A_top = periodic_uptake(1, 2)
x_memory = memory_fraction(1, 2)
x_long = memory_fraction(20, 40)
assert abs(x_memory_sim - x12) > 0.04
assert abs(x_long - x12) < abs(x_memory - x12) / 3
best = min(((i, j) for i in range(1, 5) for j in range(1, 5)),
           key=lambda n: abs(memory_fraction(*n) - 0.5))

print(f"Lattice yield, small footprint: {cal_small:.4f} per site")
print(f"Lattice yield, large footprint: {cal_large:.4f} per site")
print(f"Lattice 1:2 film, A fraction counted: {x_counted:.4f}")
print(f"Lattice 1:2 film, A fraction predicted: {x_predicted:.4f}")
print(f"Growth per cycle SrO, TiO2: {g_Sr:.2f}, {g_Ti:.2f} nm")
print(f"Mass density SrO, TiO2: {rho_Sr:.1f}, {rho_Ti:.1f} g/cm^3")
print(f"Molar mass SrO, TiO2: {M_Sr:.3f}, {M_Ti:.3f} g/mol")
print(f"Cation density SrO, TiO2: {d_Sr:.2f}, {d_Ti:.2f} nm^-3")
print(f"Yield Sr, Ti: {q_Sr:.3f}, {q_Ti:.3f} cations/nm^2 per cycle")
print(f"Cycle fraction of Sr, Sr:Ti cycles 1:1: {1/2:.4f}")
print(f"Cation fraction of Sr, cycles 1:1: {x11:.4f}")
print(f"Sr/Ti atomic ratio, cycles 1:1: {x11/(1-x11):.3f}")
print(f"Cycle fraction of Sr, cycles 1:2: {1/3:.4f}")
print(f"Cation fraction of Sr, cycles 1:2: {x12:.4f}")
print(f"Thickness-weighted Sr fraction, cycles 1:2: {x_thickness:.4f}")
print(f"Cycle fraction of Sr, cycles 2:1: {2/3:.4f}")
print(f"Cation fraction of Sr, cycles 2:1: {x21:.4f}")
print(f"Ti cycles per Sr cycle for x=0.5: {ratio_needed:.3f}")
print(f"Shift of x for 10% yield-ratio error: {dx_calibration:.4f}")
print(f"x (1:2) with Sr pulse 90% saturated: {x_underdosed:.4f}")
print(f"SrTiO3 cell edge used: {cell:.4f} nm")
print(f"Dense-film thickness per 1:2 supercycle: {t_super:.4f} nm")
print(f"Supercycles for 20 nm: {supercycles}")
print(f"Ti cycles lost at nucleation: {lost}")
print(f"x averaged over film after that loss: {x_nucleation:.4f}")
print(f"Site density in surface-memory model: {sites:.1f} nm^-2")
print(f"Factor Sr on Ti-topped site: {factor_Sr_on_Ti:.1f}")
print(f"Factor Ti on Sr-topped site: {factor_Ti_on_Sr:.1f}")
print(f"Uptake probability Sr on Sr, Sr on Ti: {pAA:.4f}, {pAB:.4f}")
print(f"Uptake probability Ti on Ti, Ti on Sr: {pBB:.4f}, {pBA:.4f}")
print(f"Ti-topped fraction before Sr block (1:2): {B_top:.4f}")
print(f"Sr-topped fraction before Ti block (1:2): {A_top:.4f}")
print(f"Uptake per site per supercycle Sr, Ti: {UA:.4f}, {UB:.4f}")
print(f"In-supercycle yield Sr: {sites*UA:.3f} cations/nm^2 per cycle")
print(f"In-supercycle yield Ti: {sites*UB/2:.3f} cations/nm^2 per cycle")
print(f"x (1:2) with surface memory, formula: {x_memory:.4f}")
print(f"x (1:2) with surface memory, simulation: {x_memory_sim:.4f}")
print(f"x (20:40) with surface memory: {x_long:.4f}")
print(f"x (2:3) with surface memory: {memory_fraction(2, 3):.4f}")
print(f"Best Sr:Ti cycles, each at most 4: {best[0]}:{best[1]}")
print(f"x for that supercycle: {memory_fraction(*best):.4f}")
print("PASS")
```

Running it gives:

```
Lattice yield, small footprint: 0.3638 per site
Lattice yield, large footprint: 0.1861 per site
Lattice 1:2 film, A fraction counted: 0.4940
Lattice 1:2 film, A fraction predicted: 0.4944
Growth per cycle SrO, TiO2: 0.10, 0.05 nm
Mass density SrO, TiO2: 5.0, 3.8 g/cm^3
Molar mass SrO, TiO2: 103.619, 79.865 g/mol
Cation density SrO, TiO2: 29.06, 28.65 nm^-3
Yield Sr, Ti: 2.906, 1.433 cations/nm^2 per cycle
Cycle fraction of Sr, Sr:Ti cycles 1:1: 0.5000
Cation fraction of Sr, cycles 1:1: 0.6698
Sr/Ti atomic ratio, cycles 1:1: 2.028
Cycle fraction of Sr, cycles 1:2: 0.3333
Cation fraction of Sr, cycles 1:2: 0.5035
Thickness-weighted Sr fraction, cycles 1:2: 0.5000
Cycle fraction of Sr, cycles 2:1: 0.6667
Cation fraction of Sr, cycles 2:1: 0.8022
Ti cycles per Sr cycle for x=0.5: 2.028
Shift of x for 10% yield-ratio error: 0.0250
x (1:2) with Sr pulse 90% saturated: 0.4772
SrTiO3 cell edge used: 0.3905 nm
Dense-film thickness per 1:2 supercycle: 0.1718 nm
Supercycles for 20 nm: 117
Ti cycles lost at nucleation: 10
x averaged over film after that loss: 0.5144
Site density in surface-memory model: 8.0 nm^-2
Factor Sr on Ti-topped site: 0.8
Factor Ti on Sr-topped site: 1.3
Uptake probability Sr on Sr, Sr on Ti: 0.3632, 0.2906
Uptake probability Ti on Ti, Ti on Sr: 0.1791, 0.2328
Ti-topped fraction before Sr block (1:2): 0.7064
Sr-topped fraction before Ti block (1:2): 0.4989
Uptake per site per supercycle Sr, Ti: 0.3119, 0.4055
In-supercycle yield Sr: 2.495 cations/nm^2 per cycle
In-supercycle yield Ti: 1.622 cations/nm^2 per cycle
x (1:2) with surface memory, formula: 0.4348
x (1:2) with surface memory, simulation: 0.4348
x (20:40) with surface memory: 0.4869
x (2:3) with surface memory: 0.5078
Best Sr:Ti cycles, each at most 4: 2:3
x for that supercycle: 0.5078
PASS
```
